# Coherent three-beam image of a binary grating

## Statement

A mask carries clear spaces and opaque lines. A projection lens of reduction $M$ images it, so that a length $X$ on the mask becomes $x = X/M$ on the wafer. All symbols without a mask label are wafer-side quantities: pitch $p$, space width $s$, position $x$ measured from the centre of a space, and numerical aperture $\mathrm{NA}$. The mask pitch is $P = Mp$.

Premises:

- The mask is thin, with amplitude transmission 1 in the spaces and 0 in the lines.
- The illumination is one plane wave of wavelength $\lambda$ at normal incidence.
- The image is scalar, in focus and free of aberrations, with air on both sides of the lens.
- The pupil transmits every order inside the aperture with the same factor and blocks every order outside it.
- Intensity $I$ is in units of the image intensity of a fully clear mask.

The grating has the order amplitudes

$$a_0 = \frac{s}{p}, \qquad a_n = \frac{\sin(n\pi s/p)}{n\pi} \quad (n \neq 0).$$

For $\lambda/\mathrm{NA} < p < 2\lambda/\mathrm{NA}$ the image is

$$I(x) = \left[a_0 + 2a_1\cos\frac{2\pi x}{p}\right]^2 .$$

For equal lines and spaces, $s = p/2$, this becomes

$$I(x) = \left[\frac12 + \frac{2}{\pi}\cos\frac{2\pi x}{p}\right]^2, \qquad \left.\frac{d\ln I}{dx}\right|_{x=p/4} = -\frac{16}{p}.$$

For $p < \lambda/\mathrm{NA}$ the image is the constant $I = a_0^2$, without modulation.

**Setting.** The wavelength is 436 nm, the numerical aperture 0.35, and the wafer pitch 1500 nm with equal lines and spaces. The reduction is assumed to be $M =$ 5. Then $\lambda/\mathrm{NA}$ is 1246 nm and $2\lambda/\mathrm{NA}$ is 2491 nm, so the pitch lies in the three-beam range.

## A wrong attempt

**This attempt is wrong, and so is its answer.**

> The mask pitch is $P = Mp =$ 7500 nm. Order $n$ leaves the mask at $\sin\theta_n = n\lambda/P$. The lens accepts it if
>
> $$\frac{|n|\lambda}{P} < \mathrm{NA}, \qquad\text{that is}\qquad |n| < \frac{P\,\mathrm{NA}}{\lambda}.$$
>
> The bound is 6.02, so the orders up to $|n| = 6$ pass. With $s = p/2$ the even orders other than zero vanish, and with $u = 2\pi x/p$ the image is
>
> $$I_{\text{wrong}} = \left[\frac12 + \frac{2}{\pi}\left(\cos u - \frac{\cos 3u}{3} + \frac{\cos 5u}{5}\right)\right]^2 .$$
>
> At the edge $x = p/4$ the amplitude is $\tfrac12$ and its derivative is $-\tfrac{4}{p}(1 + 1 + 1) = -\tfrac{12}{p}$. Hence $d\ln I/dx = 2\left(-\tfrac{12}{p}\right)\big/\tfrac12$, a log-slope of magnitude 0.0320 per nm. Modulation would persist down to the wafer pitch $\lambda/(M\,\mathrm{NA}) =$ 249 nm.

## The symptom

The term $\cos 5u = \cos(2\pi\cdot 5x/p)$ is a pair of waves arriving at the wafer with

$$\sin\theta = \pm\frac{5\lambda}{p},$$

whose magnitude is 1.45. This exceeds 1, so no plane wave travelling through air from the lens to the wafer can supply the term.

The term $\cos 3u$ needs $|\sin\theta| = 3\lambda/p =$ 0.872. Such a wave can travel in air, but it lies outside the cone $|\sin\theta| < \mathrm{NA}$ that the lens delivers.

The intensity at the nominal edge does not reveal the fault. Every cosine in either image vanishes at $x = p/4$, so both give $I = \tfrac14$ there.

## The faulty line

The faulty line is

$$\frac{|n|\lambda}{P} < \mathrm{NA}.$$

Its left side is the sine of an angle at the mask, and its right side is the sine of the limiting angle at the wafer. The two sines differ by the factor $M$, as the next section shows. The line therefore admits orders up to $M$ times the correct bound.

## Mended derivation

**Order amplitudes.** Over one mask period the transmission is 1 for $|X| < Ms/2$ and 0 elsewhere. Its Fourier coefficients, after the substitution $X = Mx$, are

$$a_n = \frac{1}{p}\int_{-s/2}^{s/2}\cos\frac{2\pi n x}{p}\,dx = \frac{\sin(n\pi s/p)}{n\pi},$$

and $a_0 = s/p$. The sine parts vanish because the space is centred on the origin. The coefficients depend on the ratio $s/p$, which is the same on mask and wafer.

**Angles on both sides.** At the mask, order $n$ has the phase $2\pi nX/P$ and therefore $\sin\theta_n^{\text{mask}} = n\lambda/P$. The image is reduced by $M$, so at the wafer the same order has a phase of magnitude $2\pi |n x|/p$. Apart from a possible image inversion, which leaves this symmetric grating unchanged,

$$\sin\theta_n^{\text{wafer}} = \frac{n\lambda}{p} = M\sin\theta_n^{\text{mask}} .$$

The limiting ray obeys the same relation, so the mask-side aperture is $\mathrm{NA}/M$.

**Which orders pass.** The condition can be written on either side of the lens:

$$\frac{|n|\lambda}{Mp} < \frac{\mathrm{NA}}{M} \quad\Longleftrightarrow\quad \frac{|n|\lambda}{p} < \mathrm{NA} \quad\Longleftrightarrow\quad |n| < \frac{p\,\mathrm{NA}}{\lambda}.$$

The reduction cancels. In the setting the bound is 1.20, so the orders $0$ and $\pm1$ pass.

**The image.** For $\lambda/\mathrm{NA} < p < 2\lambda/\mathrm{NA}$ the bound lies between 1 and 2. Since $a_{-1} = a_1$, the amplitude is

$$A(x) = a_0 + a_1 e^{2\pi i x/p} + a_{-1}e^{-2\pi i x/p} = a_0 + 2a_1\cos\frac{2\pi x}{p},$$

and $I = A^2$ because $A$ is real. For $p < \lambda/\mathrm{NA}$ the bound is below 1, so $A = a_0$ and the modulation is gone.

**Equal lines and spaces.** Here $a_0 = \tfrac12$ and $a_1 = 1/\pi$, which gives the stated image. Because $a_2 = 0$, the same formula continues to hold up to $p = 3\lambda/\mathrm{NA}$, where the third orders enter.

At the edge $x = p/4$ the amplitude is $A = \tfrac12$, and its derivative is

$$A' = -\frac{2}{\pi}\cdot\frac{2\pi}{p} = -\frac{4}{p}.$$

Therefore $d\ln I/dx = (A^2)'/A^2 = -16/p$.

The amplitude changes sign where $\cos(2\pi x/p) = -\pi/4$. In the setting this first happens at $x =$ 591 nm. The intensity is zero there and rises again to 0.0187 at the line centre $x = p/2$. ∎

## Size of the error

| Quantity in the setting | Wrong | Correct |
|---|---|---|
| Bound on the order number | 6.02 | 1.20 |
| Intensity at the space centre | 1.11 | 1.29 |
| Magnitude of edge log-slope, per nm | 0.0320 | 0.0107 |
| Pitch at which modulation ends, nm | 249 | 1246 |

The wrong edge log-slope is too large by a factor of 3. The pitch limit is too small by the factor $M$. At the space centre the wrong intensity differs from the correct one by −14.4 percent.

The slope error carries over to the linewidth. Assume a resist that clears wherever dose times $I$ exceeds a fixed threshold, with the threshold set so that the cleared space has width $w = p/2$ at the nominal dose $D$. Moving both edges to keep dose times intensity constant gives

$$\frac{dw}{d\ln D} = \frac{2}{|d\ln I/dx|} = \frac{p}{8}.$$

The wrong image, with 3 times the log-slope, gives one third of this. For a dose rise of 1 percent, the first-order widening of the space is 1.88 nm, whereas the wrong image predicts 0.625 nm. The slip thus understates the sensitivity of linewidth to dose by a factor of 3.